# Shapes of the SiH3 cation, radical and anion in Hartree-Fock theory

## Question

A silicon atom with three bonds has one orbital left over. That orbital may hold zero, one or two electrons, as in the three charge states of a silicon dangling bond. The smallest molecules with this feature are SiH$_3^+$, SiH$_3$ and SiH$_3^-$.

Treat them as isolated molecules with clamped nuclei, without relativity. Use restricted Hartree-Fock (RHF) for the ions and unrestricted Hartree-Fock (UHF) for the radical. The basis is 6-31G(d) with spherical d functions, plus one diffuse s and one diffuse p function on Si, each with exponent 0.03 bohr$^{-2}$. Formulas are in Hartree atomic units ($\hbar=m_e=e=1$); energy differences are quoted in eV.

Silicon lies at the origin. The three Si-H bonds have equal length $r$, and each makes an angle $t$, the tilt, with the plane normal to the threefold axis.

## (a) Coordinates

**Find the H-Si-H angle $a$ as a function of $t$, and the tilt of a tetrahedral arrangement.**

The bond vectors are
$$\mathbf b_k=r(\cos t\cos\varphi_k,\ \cos t\sin\varphi_k,\ -\sin t),\qquad \varphi_k=0,\ 120^\circ,\ 240^\circ .$$
For two different bonds the azimuths differ by $120^\circ$ or $240^\circ$, and the cosine of either is $-\tfrac12$. Hence
$$\cos a=\frac{\mathbf b_1\cdot\mathbf b_2}{r^2}=-\tfrac12\cos^2t+\sin^2t=1-\tfrac32\cos^2t .$$
At $t=0$ this gives $\cos a=-\tfrac12$, so $a=120^\circ$, the planar molecule. A tetrahedral angle has $\cos a=-\tfrac13$. Then $\cos^2t=\tfrac89$, $\sin t=\tfrac13$ and $t=19.47^\circ$.

## (b) Conditions for a minimum

**Express the derivatives of $E(r,t)$ through the Cartesian energy gradient. Explain why two vanishing derivatives make the whole gradient vanish, why this does not yet prove a minimum, and what is special about $t=0$.**

Let $\mathbf g_k=\partial E/\partial\mathbf R_k$ for hydrogen $k$. Silicon stays at the origin when $r$ or $t$ changes, so the chain rule gives
$$\frac{\partial E}{\partial r}=\sum_{k=1}^3\mathbf g_k\cdot\frac{\mathbf b_k}{r},\qquad
\frac{\partial E}{\partial t}=\sum_{k=1}^3\mathbf g_k\cdot\frac{\partial\mathbf b_k}{\partial t}.$$

Assume that the electronic state is nondegenerate and has the symmetry of the nuclei. Then $\mathbf g_k$ lies in the mirror plane through bond $k$ and the axis. The vectors $\mathbf b_k$ and $\partial\mathbf b_k/\partial t$ are perpendicular and span that plane. The three hydrogens contribute equally, so two zero derivatives force every $\mathbf g_k$ to vanish. The gradient on silicon then vanishes too, because a translation of the whole molecule costs no energy.

A stationary point may still be a saddle, possibly along a distortion that breaks the threefold symmetry. The full matrix of second derivatives has 12 eigenvalues. Six belong to translations and rotations; the other six must be positive.

Reflection in the plane $z=0$ turns $t$ into $-t$, so $E(r,t)=E(r,-t)$ and $\partial E/\partial t=0$ at $t=0$. The planar form is therefore stationary with respect to tilt in all three species. Whether it is stable against bending depends on the curvature
$$k=\left.\frac{\partial^2E}{\partial t^2}\right|_{t=0}.$$

## (c) Optimisation

**Optimise the three species. Decide which are planar, and order the others by tilt. Find the planar curvatures and the inversion barriers.**

All three searches start from the same pyramidal geometry, $r=2.80$ bohr and $t=20.1^\circ$, so that a planar result is not imposed. A quasi-Newton search with the derivatives of part (b) gives:

| Species | $r$ (bohr) | $t$ (deg) | $a$ (deg) |
|---|---:|---:|---:|
| cation | 2.747 | 0.00 | 120.0 |
| radical | 2.788 | 18.0 | 110.9 |
| anion | 2.899 | 30.3 | 96.7 |

The bond lengths are 0.1454, 0.1475 and 0.1534 nm. At each geometry all six vibrational eigenvalues are positive, so these are minima against every small distortion. **The cation is planar, and the anion is more strongly pyramidal than the radical.** The radical has $\langle S^2\rangle=0.754$, close to the pure-doublet value 0.75, so spin contamination is small.

With $r$ held at each species' own optimum, the energy was also computed at $t=0$, $10^\circ$, $19.47^\circ$, $30^\circ$ and $40^\circ$. For the cation it rises at every step, reaching 4.69 eV. For the other two it falls and then rises, with no sign of a second minimum on this grid. The scan does not exclude isomers with a different bonding pattern.

The planar radical and anion were then optimised in $r$ alone:

| Species | $k$ (hartree/rad$^2$) | Barrier (eV) |
|---|---:|---:|
| cation | $+0.648$ | none |
| radical | $-0.682$ | 0.336 |
| anion | $-0.827$ | 1.234 |

A negative $k$ makes the planar form a maximum along the tilt. For the radical and the anion the full second-derivative matrix at the planar form has one negative vibrational eigenvalue, so each planar form is a saddle between two mirror-image pyramids. The simplest even function with this behaviour is
$$E(t)-E(0)=\tfrac12kt^2+ct^4,\qquad k<0,\ c>0 .$$
Setting $kt+4ct^3=0$ with $t\ne0$ gives $t_0^2=-k/(4c)$, so $c=-k/(4t_0^2)$. Inserting this,
$$E(0)-E(t_0)=-\tfrac12kt_0^2+\tfrac14kt_0^2=\tfrac14|k|t_0^2 .$$
For the radical $t_0=0.314$ rad, and the estimate is $0.682\times0.0987/4=0.0168$ hartree, or 0.46 eV. For the anion $t_0=0.530$ rad gives 1.58 eV. These exceed the computed barriers by about 36% and 28% of the computed values. The quartic form explains how a pair of minima arises, but it is too crude for the barriers: it leaves out higher powers of $t$. The change of $r$ along the path is not the cause: with $r$ held at its value in the minimum, the same estimate still exceeds the computed barrier by about 38% for both species.

## (d) The role of the added electrons

**Let $\varepsilon$ be the energy of the lowest empty orbital $\phi$ of the cation. Show what the energy becomes when one or two electrons enter $\phi$ with all orbitals frozen. Then explain the trend in shape, given the following changes from $t=0$ to $t=19.47^\circ$ at the fixed bond length 2.747 bohr: cation energy $+1.038$ eV, $\varepsilon$ $-1.217$ eV, self-repulsion $J$ of $\phi$ $+1.016$ eV. With relaxed orbitals the radical changes by $-0.316$ eV and the anion by $-0.814$ eV.**

The cation has doubly occupied orbitals $i$. An electron added to $\phi$ brings its one-electron energy $h_{\phi\phi}$, a Coulomb repulsion $J_{i\phi}$ with both electrons of each pair, and an exchange term $-K_{i\phi}$ with the one of equal spin:
$$E_{\rm rad}^{\rm frozen}-E_{\rm cat}=h_{\phi\phi}+\sum_i(2J_{i\phi}-K_{i\phi})=\varepsilon .$$
The last equality holds because the sum is the expectation value of the cation's Fock operator in $\phi$. A second electron of opposite spin adds the same terms, plus its repulsion with the first:
$$E_{\rm an}^{\rm frozen}=E_{\rm cat}+2\varepsilon+J,\qquad
J=\iint\frac{|\phi(\mathbf r_1)|^2|\phi(\mathbf r_2)|^2}{|\mathbf r_1-\mathbf r_2|}\,d^3r_1\,d^3r_2 .$$
There is no exchange between the two, since their spins differ. On bending, in eV,
$$\Delta E_{\rm rad}^{\rm frozen}=1.038-1.217\approx-0.178,$$
$$\Delta E_{\rm an}^{\rm frozen}=1.038-2(1.217)+1.016\approx-0.379,$$
where the last digits follow from the unrounded values.

The cation alone resists bending. One electron in $\phi$ is enough to reverse the sign. The second favours bending further, but its orbital-energy gain of 1.217 eV is largely cancelled by the rise of $J$, leaving only 0.20 eV. Orbital relaxation contributes another $-0.137$ eV for the radical and $-0.435$ eV for the anion. In this basis it supplies slightly more than half of the anion's total, so orbital energies alone do not give the size of the effect. The split depends on the basis. With the full def2-TZVP basis and the same diffuse functions, the changes of the cation energy and of $\varepsilon$ move by less than 0.01 eV, but $J$ rises by about 1.16 eV. The frozen gain from the second electron then shrinks to about 0.05 eV, and relaxation supplies about 70% of the anion's total of $-0.79$ eV. The signs of the changes and the order of the three species stay the same.

Symmetry shows what bending permits. In the planar cation $\phi$ is the nonbonding orbital normal to the plane, odd under $z\to-z$. An s function on silicon is even and cannot enter it. Once the molecule bends, this reflection is lost and mixing is allowed. The silicon s share of $\phi$, measured in symmetrically orthogonalised basis functions, rises from 0 to 0.095. That $\varepsilon$ falls mainly because of this admixture is a plausible reading; the calculation does not separate it from the changed interaction with the Si-H bonds.

## (e) Motion about the planar minimum

**Find the umbrella frequency of the cation and its root-mean-square tilt at 300 K.**

For small $t$ the hydrogens move along the axis relative to silicon by $-rt$. With the centre of mass at rest, the kinetic energy is
$$T=\tfrac12mr^2\dot t^2,\qquad m=\frac{3m_{\rm H}m_{\rm Si}}{3m_{\rm H}+m_{\rm Si}}=2.730\ {\rm u}.$$
With potential energy $\tfrac12kt^2$ the frequency is $\omega=\sqrt{k/(mr^2)}$. One u is 1822.9 electron masses, so $mr^2=2.730\times1822.9\times2.747^2\approx3.755\times10^4$, and
$$\omega=\sqrt{\frac{0.648}{3.755\times10^4}}\approx4.15\times10^{-3}\ {\rm hartree}\approx0.113\ {\rm eV}.$$
The full second-derivative matrix also gives 0.113 eV.

A harmonic oscillator has mean energy $\tfrac12\omega\coth(\omega/2k_BT)$, half of it potential. Therefore
$$\tfrac12k\langle t^2\rangle=\tfrac14\omega\coth\frac{\omega}{2k_BT},\qquad
\langle t^2\rangle=\frac{1}{2mr^2\omega}\coth\frac{\omega}{2k_BT},$$
using $k=mr^2\omega^2$. The root-mean-square tilt is $3.24^\circ$ from zero-point motion alone and $3.28^\circ$ at 300 K. It changes little because $\omega$ is more than four times $k_BT$. "Planar" thus describes the minimum and the mean tilt, not a motionless molecule.

## (f) Reliability and the silicon dangling bond

**Which conclusions survive a better electronic calculation, and what may be carried over to a dangling bond at a Si/SiO$_2$ interface?**

Second-order perturbation theory (MP2) with frozen core, in the same basis and at fixed $r$, gives tilts of about $17^\circ$ for the radical and $30^\circ$ for the anion, from a parabola through three energies. The order is unchanged. A larger basis, def2-TZVP without f functions but with the diffuse functions, was used at the geometries already found:

| Quantity | HF | MP2 |
|---|---:|---:|
| radical barrier (eV) | 0.359 | 0.264 |
| anion barrier (eV) | 1.198 | 1.071 |
| cation $k$ (hartree/rad$^2$) | 0.646 | 0.598 |

The cation keeps its positive curvature, and the anion keeps the higher barrier. Correlation lowers both barriers by roughly 0.1 eV in this basis. With the def2-TZVPP basis, f functions included, and the same diffuse functions, the four barriers in the table shift by up to about 0.02 eV, so even their second decimals are uncertain. The f functions of def2-TZVP change the cation's $k$ by only about 0.001 hartree/rad$^2$.

The values in parts (c) and (e) carry more digits than the method can guarantee for the real molecules. MP2 with the full def2-TZVP basis and the same diffuse functions, at the tilts already found, changes the bond lengths by up to about 0.0007 nm. At the cation's Hartree-Fock bond length it lowers the energy at $40^\circ$ from 4.69 to about 4.27 eV and the umbrella quantum from 0.113 to about 0.109 eV. The root-mean-square tilts rise by less than $0.1^\circ$.

The anion barrier needs a further caution. At the anion's minimum, removing an electron without moving the nuclei costs 0.738 eV in Hartree-Fock. At its planar geometry the cost is $-0.680$ eV, so within Hartree-Fock the planar anion lies above the planar radical. The restricted solution keeps both electrons in one orbital, whose energy there is $-0.171$ eV. Hartree-Fock omits correlation, which is expected to lower the energy of the anion, with its one more electron, by more than that of the radical. MP2 bears this out: with the def2-TZVPP basis and the same diffuse functions, the planar detachment energy is about $+0.28$ eV, against $-0.66$ eV in Hartree-Fock. The negative sign thus does not survive MP2 in this larger basis. The basis matters as well: in the small basis of parts (c) and (d), MP2 still gives about $-0.12$ eV. The value 1.234 eV is the Hartree-Fock energy difference between two restricted solutions, not proof that a planar anion is stable against losing an electron. It also depends on the diffuse functions. Without them it is about 1.50 eV. With a second diffuse s and p pair on Si, of exponent 0.01 bohr$^{-2}$, it falls to about 1.19 eV and the planar $k$ of the anion goes from $-0.83$ to about $-0.78$ hartree/rad$^2$. In that enlarged basis an unrestricted solution with $\langle S^2\rangle\approx1.0$ lies about 0.15 eV below the restricted planar anion. MP2 in the small basis gives $k\approx-0.69$ for the planar anion. At the pyramidal minimum the detachment energy is already positive in Hartree-Fock, but its size is not reliable there: with the full def2-TZVP basis and the same diffuse functions it is about 0.67 eV in Hartree-Fock and 1.52 eV in MP2.

At a real interface the dangling-bond silicon is attached to three silicon atoms, with bonds of roughly 0.24 nm, instead of three hydrogens at about 0.15 nm. The lattice also resists changes of tilt. In the extreme case of back bonds held at the tetrahedral tilt, the tilts would differ from the free-molecule values by $+19.5^\circ$ for the cation, $+1.5^\circ$ for the radical and $-10.9^\circ$ for the anion. At each species' own bond length this costs 1.04, 0.006 and 0.36 eV in Hartree-Fock with the small basis. MP2 and the larger basis without f functions change the cation's value by up to about 0.09 eV and the anion's by up to about 0.03 eV; the radical's stays below 0.01 eV. In this model a tetrahedral site therefore suits the neutral state well, while both charged states are pulled away from it, in opposite directions.

The close match for the neutral state is partly a property of SiH$_3$ itself. If the hydrogens are replaced by three rigid SiH$_3$ groups at 0.235 nm, a Hartree-Fock scan in a small basis with a core potential on silicon still gives a planar cation, but the radical's tilt falls to roughly $14^\circ$. The anion was not examined in this way. A real lattice yields in part, so its tilts need a calculation with silicon back bonds and their surroundings. The energies above are not defect levels, which depend also on the electron reservoir and on dielectric screening. The remaining computed values are in the numerical output.

## Computed results

```
start for all: r 2.80 bohr, tilt 20.1 deg
cation: E -290.328308 hartree
  r 2.7468 bohr = 0.14536 nm
  tilt 0.00 deg, H-Si-H 120.00 deg
  umbrella quantum 113.1 meV; lowest vibration 113.1 meV
radical: E -290.606043 hartree
  r 2.7877 bohr = 0.14752 nm
  tilt 18.00 deg, H-Si-H 110.90 deg
  umbrella quantum 108.7 meV; lowest vibration 108.7 meV
anion: E -290.613966 hartree
  r 2.8992 bohr = 0.15342 nm
  tilt 30.34 deg, H-Si-H 96.74 deg
  umbrella quantum 119.2 meV; lowest vibration 119.2 meV
radical <S^2> 0.7539 (pure doublet 0.75)
radical frontier: -9.135 eV, Si s share 0.073
anion frontier: -1.698 eV, Si s share 0.174
scan tilts (deg): 0.00 10.00 19.47 30.00 40.00
cation E-E(planar), eV: 0.000 0.270 1.038 2.535 4.691
  tetrahedral tilt above minimum: 1.0384 eV
radical E-E(planar), eV: 0.000 -0.207 -0.336 0.097 1.246
  tetrahedral tilt above minimum: 0.0058 eV
anion E-E(planar), eV: 0.000 -0.357 -0.985 -1.343 -0.993
  tetrahedral tilt above minimum: 0.3582 eV
cation planar: r 2.747 bohr, k 0.648 hartree/rad^2
radical planar: r 2.762 bohr, k -0.682 hartree/rad^2
  barrier 0.3356 eV = 3.09 umbrella quanta
anion planar: r 2.782 bohr, k -0.827 hartree/rad^2
  barrier 1.2344 eV = 10.36 umbrella quanta
umbrella mass 2.7300 u, model quantum 113.1 meV
cation rms tilt: zero-point 3.24 deg, 300 K 3.28 deg
planar to tetrahedral tilt at r 2.7468 bohr, changes in eV:
  cation 1.0384, e -1.2167, J 1.0162
  frozen: radical -0.1783, anion -0.3788
  relaxed: radical -0.3155, anion -0.8140
  relaxation part: radical -0.1372, anion -0.4352
  empty-orbital Si s share: 0.0000 to 0.0949
anion minimum: detachment 0.738 eV, top orbital -1.698 eV
anion planar: detachment -0.680 eV, top orbital -0.171 eV
small-basis parabola radical: HF 17.80 deg, MP2 17.29 deg
small-basis parabola anion: HF 30.24 deg, MP2 30.41 deg
anion HF tilt without diffuse functions 31.20 deg
large-basis radical barrier: HF 0.3592 eV, MP2 0.2635 eV
large-basis anion barrier: HF 1.1975 eV, MP2 1.0705 eV
large-basis cation k: HF 0.646, MP2 0.598 hartree/rad^2
```
